# Manning's Vacancy-Wind Factor in Interdiffusion and Its Bounds

## 1. Atoms that differ only in colour

Take a crystal of identical atoms, paint a random fraction \(c_A\) of them red and the rest, \(c_B=1-c_A\), blue. Atoms move by exchange with a few vacancies. Let \(D\) be the tracer diffusivity, \(\mathbf r_k\) the displacement of atom \(k\) in a long time \(t\), and \(N\) the number of sites. Then \(\sum_k\langle r_k^2\rangle=6NDt\).

Each exchange moves one atom opposite to the vacancy, so \(\sum_k\mathbf r_k\) is minus the summed vacancy displacement. An isolated vacancy among identical atoms makes an uncorrelated walk. A tracer does not: the vacancy it has just used is behind it and tends to take it back. This reduces its diffusivity by the correlation factor \(f<1\). The total displacement lacks this reduction, so

\[
\Big\langle\Big(\sum_k\mathbf r_k\Big)^2\Big\rangle=\frac{6NDt}{f},\qquad
\sum_{k\ne l}\langle\mathbf r_k\cdot\mathbf r_l\rangle=6NDt\,\frac{1-f}{f}.
\]

Different atoms are thus positively correlated: this is the vacancy wind. Since colours are random, a fraction \(c_ic_j\) of the pairs has colours \(i,j\). With \(\mathbf R_i\) the summed displacement of colour \(i\),

\[
\frac{\langle\mathbf R_i\cdot\mathbf R_j\rangle}{6Nt}=D\left[c_i\delta_{ij}+\frac{1-f}{f}c_ic_j\right].
\]

Mixing of the colours depends on \(c_B\mathbf R_A-c_A\mathbf R_B\). In its mean square the wind term is proportional to \((c_Bc_A-c_Ac_B)^2=0\). The wind exists but carries both colours equally, so it does not mix them. It can change interdiffusion when the two species respond to it differently.

## 2. Transport coefficients

Now let A and B exchange with a neighbouring vacancy at rates \(w_A\) and \(w_B\), independent of the surroundings. Every atomic arrangement is then equally likely at equilibrium. \(D_A,D_B>0\) are the tracer diffusivities in the homogeneous alloy of the local composition.

Let \(J_i\) be the flux relative to the lattice, expressed as site fraction times velocity, and \(X_i\) the force on an atom of species \(i\):

\[
J_i=\sum_jL_{ij}X_j .
\]

To relate \(L_{ij}\) to displacements, apply a small force \(X_j\) along \(x\) to species \(j\). A jump through \(d_x\) has its rate multiplied by \(e^{X_jd_x/2kT}\). A path and its reverse visit the same configurations with the same waiting factors, so their probabilities have the ratio \(e^{X_jR_j^x/kT}\). To first order, the part of the path probability that is odd under reversal is therefore the unperturbed probability times \(X_jR_j^x/2kT\). Since \(R_i^x\) is odd, this part alone gives its mean:

\[
\langle R_i^x\rangle=\frac{\langle R_i^xR_j^x\rangle}{2kT}X_j
\quad\Rightarrow\quad
L_{ij}=\frac{\langle\mathbf R_i\cdot\mathbf R_j\rangle}{6NkTt},
\]

using \(J_i=\langle R_i^x\rangle/Nt\) and cubic symmetry. Hence \(L_{AB}=L_{BA}\).

## 3. From the lattice frame to interdiffusion

Assume vacancies at local equilibrium, a negligible vacancy fraction and constant molar volume. With \(X_i=-\partial\mu_i/\partial x\), the Gibbs–Duhem relation is \(c_AX_A+c_BX_B=0\). Define \(\Phi=(c_A/kT)\,\partial\mu_A/\partial c_A\), and write \(c'=\partial c_A/\partial x\). Then

\[
X_A=-kT\Phi\frac{c'}{c_A},\qquad X_B=+kT\Phi\frac{c'}{c_B}.
\]

The lattice-frame fluxes are \(J_A=-D_A^Ic'\) and \(J_B=+D_B^Ic'\), with intrinsic diffusivities

\[
D_A^I=kT\Phi\left(\frac{L_{AA}}{c_A}-\frac{L_{AB}}{c_B}\right),\qquad
D_B^I=kT\Phi\left(\frac{L_{BB}}{c_B}-\frac{L_{AB}}{c_A}\right).
\]

In the laboratory frame the net atom flux is zero. The lattice therefore moves at

\[
v=-(J_A+J_B)=(D_A^I-D_B^I)\,c'.
\]

The laboratory flux of A is \(J_A+c_Av=c_BJ_A-c_AJ_B=-\tilde D c'\), where

\[
\tilde D=c_BD_A^I+c_AD_B^I
=\frac{kT\Phi}{c_Ac_B}\left(c_B^2L_{AA}-2c_Ac_BL_{AB}+c_A^2L_{BB}\right).
\tag{1}
\]

The bracket is proportional to the mean-square growth of \(c_B\mathbf R_A-c_A\mathbf R_B\). Without correlations between different atoms, \(kTL_{ij}=c_iD_i\delta_{ij}\), and (1) becomes Darken's \(\tilde D_0=\Phi(c_BD_A+c_AD_B)\). The factor sought is \(S=\tilde D/\tilde D_0\).

## 4. Manning's two approximations

**The wind is a common force.** Each species responds with its tracer mobility to its own force plus one extra force shared by both:

\[
J_i=\frac{c_iD_i}{kT}\Big(X_i+\sum_ja_jX_j\Big),\qquad
kTL_{ij}=c_iD_i(\delta_{ij}+a_j).
\]

Symmetry requires \(c_AD_Aa_B=c_BD_Ba_A\), so \(a_j=\alpha c_jD_j\) with one unknown \(\alpha\).

**The total mobility keeps its pure-crystal ratio to the mean tracer diffusivity.** Let \(\bar D=c_AD_A+c_BD_B\). Under equal forces \(X\), the form above gives a total flux \(\bar D(1+\alpha\bar D)X/kT\). Setting this equal to \(\bar DX/(fkT)\) yields

\[
\alpha=\frac{1-f}{f\bar D},\qquad
kTL_{ij}=c_iD_i\delta_{ij}+\frac{1-f}{f}\frac{c_iD_ic_jD_j}{\bar D}.
\tag{2}
\]

For equal rates this is the result of Section 1. For unequal rates both statements are approximations. The \(f\) here belongs to the pure crystal, not to A or B in the alloy.

Inserting (2) into the bracket of (1) gives

\[
c_B^2c_AD_A+c_A^2c_BD_B+\alpha(c_Bc_AD_A-c_Ac_BD_B)^2
\]
\[
=c_Ac_B\left[c_BD_A+c_AD_B+\alpha c_Ac_B(D_A-D_B)^2\right].
\]

Division by \(c_Ac_B(c_BD_A+c_AD_B)\) gives

\[
\boxed{S=1+\frac{1-f}{f}\,
\frac{c_Ac_B(D_A-D_B)^2}{(c_AD_A+c_BD_B)(c_BD_A+c_AD_B)}}
\tag{3}
\]

The intrinsic diffusivities become

\[
D_A^I=\Phi D_A[1+\alpha c_A(D_A-D_B)],\qquad
D_B^I=\Phi D_B[1-\alpha c_B(D_A-D_B)],
\]

and their difference is

\[
D_A^I-D_B^I=\Phi(D_A-D_B)(1+\alpha\bar D)=\frac{\Phi(D_A-D_B)}{f}.
\tag{4}
\]

Within Manning's approximation, the marker velocity at a given gradient thus carries the full factor \(1/f\), whatever the value of \(S\). An implementation must not multiply Darken's marker velocity by \(S\).

## 5. The bounds

The second term of (3) is never negative, so \(S\ge1\). Equality holds for \(D_A=D_B\) or at the pure ends. For the upper bound, expand the denominator:

\[
(c_AD_A+c_BD_B)(c_BD_A+c_AD_B)
=c_Ac_B(D_A^2+D_B^2)+(c_A^2+c_B^2)D_AD_B .
\]

Subtracting \(c_Ac_B(D_A-D_B)^2\) leaves \((c_A+c_B)^2D_AD_B=D_AD_B\). Therefore

\[
S=\frac1f-\frac{1-f}{f}\,
\frac{D_AD_B}{(c_AD_A+c_BD_B)(c_BD_A+c_AD_B)}<\frac1f .
\tag{5}
\]

The bound is a supremum, not attained while both species move. It is a property of Manning's approximation, not a theorem, even for the random alloy of Section 2: at strong rate contrast that alloy exceeds \(1/f\) (Section 7).

With \(r=D_A/D_B\), the same expansion turns (3) into

\[
S=1+\frac{1-f}{f}\frac{c_Ac_B(r-1)^2}{r+c_Ac_B(r-1)^2}.
\]

At fixed \(r\) this rises with \(c_Ac_B\), so its maximum is at \(c_A=1/2\):

\[
S_{\max}(r)=1+\frac{1-f}{f}\left(\frac{r-1}{r+1}\right)^2 .
\]

For fcc this is 1.03, 1.07, 1.19 and 1.27 at \(r=2,3,10,100\). A moderate ratio stays well below the bound.

### The fcc value of \(f\)

Let \(C\) be the mean cosine between successive tracer jumps. After a jump \(\mathbf d\) the vacancy sits at \(-\mathbf d\) from the tracer. The twofold symmetry about \(\mathbf d\) makes the mean next jump parallel to \(\mathbf d\), so the mean cosine over \(m\) jumps is \(C^m\). Hence

\[
f=1+2\sum_{m\ge1}C^m=\frac{1+C}{1-C}.
\]

Let \(\mathbf U(\mathbf r)\) be the mean site from which a vacancy now at \(\mathbf r\) next exchanges with the tracer, counting zero if it escapes. With \(\mathbf n\) running over the 12 neighbour vectors,

\[
\mathbf U(\mathbf r)=\frac1{12}\sum_{\mathbf r+\mathbf n\ne0}\mathbf U(\mathbf r+\mathbf n)
+\begin{cases}\mathbf r/12&\text{beside the tracer}\\0&\text{elsewhere.}\end{cases}
\]

The tracer jumps to the vacancy's site, so \(C=\mathbf d\cdot\mathbf U(-\mathbf d)/d^2\). Numerical solution gives \(C=-0.1227\), \(f=0.7815\) and \(1/f=1.280\).

## 6. Which alloys can approach the bound?

\(D_A\) and \(D_B\) are not independent of the correlations, so an arbitrary ratio may be unreachable. Consider \(\mathbf Q=\sum_i\mathbf R_i/w_i\). An atom at \(\mathbf n\) from the vacancy moves by \(-\mathbf n\) at rate \(w_i\). The mean rate of change of \(\mathbf Q\) is thus \(-\sum\mathbf n=0\) in every configuration, and later changes of \(\mathbf Q\) are uncorrelated with earlier jumps. Time reversal changes the sign of both displacements and leaves their product unchanged, so earlier changes of \(\mathbf Q\) are uncorrelated with later jumps too. Only the product within one jump remains.

With vacancy fraction \(c_v\) and jump length \(d\), species \(j\) makes \(12Nc_vc_jw_jt\) jumps, each contributing \(d^2/w_j\). Therefore

\[
\sum_i\frac{kTL_{ij}}{w_i}=q\,c_j,\qquad q=2d^2c_v .
\tag{6}
\]

This sum rule holds without Manning's approximations. An uncorrelated tracer would have diffusivity \(qw_j\), so define \(f_j=D_j/(qw_j)\). Inserting (2) into (6) gives

\[
D_j\left(\frac1{w_j}+K\right)=q,\qquad
K=\alpha\sum_i\frac{c_iD_i}{w_i}=\alpha qF,\quad F=\sum_ic_if_i .
\]

Thus \(f_j=1/(1+Kw_j)\), and \(1-f_j=Kw_jf_j=KD_j/q\). Averaging yields \(1-F=K\bar D/q=(1-f)F/f\), hence \(F=f\) and

\[
\sum_ic_if_i=f,\qquad K=\frac{(1-f)q}{\bar D},\qquad
qw_j=\frac{D_j}{1-(1-f)D_j/\bar D}.
\tag{7}
\]

Positive, finite rates require \(D_j<\bar D/(1-f)\). This is a useful check on whether the model can describe given data. Correct data for a real alloy may violate it, for example when vacancies bind to one species.

Now let \(w_B/w_A\to0\). If A still diffuses, \(f_B\to1\), and (7) gives \(f_A=[c_A-(1-f)]/c_A\). This is positive only for \(c_A>1-f=0.2185\), and there \(S\to1/f\). For smaller \(c_A\), \(Kw_A\to\infty\) and \(D_A\to\bar D/(1-f)\), which means

\[
\frac{D_A}{D_B}\to\frac{c_B}{1-f-c_A}.
\]

At \(c_A=0.1\) the limiting ratio is 7.59 and \(S\) reaches 1.095, not 1.280. The threshold belongs to this model.

## 7. How good are the approximations?

A lattice Monte Carlo calculation measured tracer and collective displacements in random fcc alloys with nearly equal fractions. It used 3000 periodic cells of 512 sites, each with one vacancy, and 20 segments of 400 attempted exchanges. \(S\) was obtained from (1), without Manning's approximations.

| \(w_A/w_B\) | \(S\), Monte Carlo | \(S\), Manning | \(\bar D\)/total mobility |
|---|---:|---:|---:|
| 1 | 0.999 | 1.000 | 0.787 |
| 3.975 | 1.083 | 1.070 | 0.776 |
| 10 | 1.167 | 1.152 | 0.777 |

The last column, in which the mobility is multiplied by \(kT\), should be 0.7815 in Manning's theory. In the equal-rate row, where the theory needs no approximation, the deviations are about 0.005 in this ratio and 0.001 in \(S\). They come from sampling, cell size and segment length, and a single deviation is not an error bar. Treating the segments as independent Gaussian samples, the three Cartesian components give \(1.8\times10^5\) samples and a relative standard error near \(\sqrt{2/(1.8\times10^5)}=0.3\%\) in a mean square.

The excess of 0.013 in the second row is about four times this, and the unequal-rate rows are not converged in segment length. A segment has fewer exchanges than the cell has atoms, so it misses correlations that build up when a vacancy returns to the same atoms much later. In cells of 500 sites, segments of 400, 1600 and 6400 attempts give \(S=1.078(4)\), \(1.092(6)\), \(1.107(13)\) at \(w_A/w_B=3.975\) and \(1.172(4)\), \(1.205(7)\), \(1.244(14)\) at \(w_A/w_B=10\), while (3) at the measured \(D_A/D_B\) stays at 1.07 and 1.15. By 25600 attempts \(\sum_ic_if_i\) has fallen to 0.757 and 0.727, below the 0.7815 of (7); at equal rates it stays at 0.784. Manning's factor thus underestimates \(S-1\) in this alloy, by about a third in these two cases, and the table understates that error. At stronger contrast the bound itself fails: for \(c_A=0.3\) and \(w_A/w_B=100\), \(S\) is 1.6 at 6400 attempts and still rising, and \(D_A^I-D_B^I\) exceeds (4) by about 30%.

## 8. Worked example: a copper–nickel couple

Let A be Cu and B be Ni. The Cu fraction steps from 0.48 on the left to 0.52 on the right, and the couple is held at 1273 K for 10 h. Round values of roughly typical size are \(D_A=0.015\) and \(D_B=0.005\ \mu\mathrm{m^2/s}\) at the mean composition. A regular-solution energy \(\Omega=0.11\) eV, with \(\mu_A=\mu_A^0+kT\ln c_A+\Omega c_B^2\), gives

\[
\Phi=1-\frac{2\Omega c_Ac_B}{kT}=1-\frac{0.11}{2(0.1097)}=0.499 .
\]

Both mean diffusivities in (3) are \(0.010\ \mu\mathrm{m^2/s}\), so

\[
S=1+0.2797\,\frac{0.25(0.010)^2}{(0.010)^2}=1.070 .
\]

Darken's value is \(0.499(0.010)=0.00499\ \mu\mathrm{m^2/s}\). With the wind,

\[
\tilde D=0.0053\ \mu\mathrm{m^2/s}=5.3\times10^{-11}\ \mathrm{cm^2/s}.
\]

The diffusion length \(\sqrt{\tilde Dt}\) is about 14 µm, 3–4% more than without the wind. With the larger lattice value \(S\approx1.11\) of Section 7 the increase is about 5%.

For constant coefficients, \(c_A=\tfrac12+\tfrac12\Delta c\,\mathrm{erf}(x/2\sqrt{\tilde Dt})\), with \(\Delta c=0.04\). Its gradient at the original interface is \(\Delta c/(2\sqrt{\pi\tilde Dt})\). The markers move much less than the diffusion length, so this gradient may be used throughout. Integrating \(v\) over time gives

\[
x_m=(D_A^I-D_B^I)\Delta c\sqrt{\frac{t}{\pi\tilde D}}
=0.00638(0.04)\sqrt{\frac{36000}{\pi(0.00533)}}
=0.37\ \mu\mathrm m,
\]

toward the Cu-rich side. At fixed tracer diffusivities and \(\Phi\), the wind multiplies this shift by \(1/(f\sqrt S)\approx1.2\). The relative change is larger than that of the diffusion length, but the absolute change is smaller: about 0.07 µm against 0.5 µm.

A finite-volume solution driven by the chemical potentials and (2) gave the same shift within 0.1%. Its profile differed from the error function by at most 0.2% of the composition step. This tests the frame change and the constant-coefficient solution, not Manning's approximations.

**Comparison with a real couple.** The tracer diffusivities may change roughly 100-fold between the Ni-rich and Cu-rich ends. If the change is exponential in composition, it is 20% across this narrow couple, more than the 7% wind correction to \(\tilde D\). If all diffusivities change by the same factor, however, this mainly skews the profile: the faster and slower halves nearly cancel in the marker shift and in the amount transported. A wide couple needs local values of \(D_A\), \(D_B\), \(\Phi\) and \(S\). The quasi-chemical estimate of short-range order is 0.042: unlike neighbours are about 4% rarer than in a random alloy. This estimate ignores the triangles of the fcc lattice; the same pair energy on that lattice gives about 5%. Its effect on \(S\) was not calculated. The volume change across the couple is about 0.3%.

Vacancy equilibrium is a good assumption here. For \(10^7\) dislocations/cm² acting as sinks, the estimated relative vacancy excess is \(1.5\times10^{-4}\) after 10 h. This estimate varies as \(1/t\) while the diffusion length exceeds the dislocation spacing of a few µm. At earlier times it does not apply, and equilibrium is less safe.

Grain boundaries can matter more than all of these if the grains are small. The boundary-to-lattice diffusivity ratio is uncertain; the value \(10^5\) assumed here may be ten or more times too high at this temperature, and the estimates below scale with it. For a boundary width of 0.5 nm, boundary transport is then about 0.15 of lattice transport with 1 mm grains, but 150 times it with 1 µm grains. Both figures weight the ratio by the boundary volume fraction, three widths per grain size. The first is only a scale, because the diffusion length is far below the grain size. Grains of 1 µm would also coarsen during 10 h at 1273 K unless their boundaries were pinned, so the second figure applies only while they stay that small. Fine-grained material is thus outside this lattice model. At lower temperatures the lower activation energy of boundary diffusion makes it still more dominant.

The remaining values are in the numerical output below.

## Numbers as computed

```
Mean cosine of successive tracer jumps, fcc: -0.1227
Tracer correlation factor f, fcc: 0.7815
Upper bound 1/f: 1.2797
Smallest S in random scan: 1.00000
Largest S in random scan: 1.27967
Largest S over composition at DA/DB = 2: 1.0311
Largest S over composition at DA/DB = 3: 1.0699
Largest S over composition at DA/DB = 10: 1.1872
Largest S over composition at DA/DB = 100: 1.2687
S at cA = 0.5 for wB/wA = 1e-7: 1.2797
Limiting DA/DB at cA = 0.1: 7.592
S at cA = 0.1 for wB/wA = 1e-7: 1.0951
Monte Carlo equal, wA/wB = 1.000: fA 0.785 (model 0.781), fB 0.785 (model 0.781)
  mean tracer / total mobility 0.787; S 0.999 (model 1.000)
  L_AB/mean tracer 0.0682 (model 0.0699)
Monte Carlo example, wA/wB = 3.975: fA 0.670 (model 0.672), fB 0.890 (model 0.891)
  mean tracer / total mobility 0.776; S 1.083 (model 1.070)
  L_AB/mean tracer 0.0512 (model 0.0524)
Monte Carlo strong, wA/wB = 10.000: fA 0.615 (model 0.621), fB 0.940 (model 0.942)
  mean tracer / total mobility 0.777; S 1.167 (model 1.152)
  L_AB/mean tracer 0.0298 (model 0.0321)
Example temperature: 1273 K
Tracer diffusivity Cu: 0.015 um^2/s
Tracer diffusivity Ni: 0.005 um^2/s
Regular-solution energy: 0.11 eV
kT: 0.1097 eV
Thermodynamic factor Phi: 0.4986
Mean composition, Cu fraction: 0.50
Composition step across couple: 0.04
Anneal time: 10 h
Jump-rate ratio wCu/wNi: 3.975
Wind factor S: 1.0699
Darken interdiffusivity: 0.004986 um^2/s
Interdiffusivity with wind: 0.005335 um^2/s
Interdiffusivity with wind: 5.335e-11 cm^2/s
Diffusion length sqrt(D t): 13.86 um
Length increase due to wind: 3.44 %
Intrinsic diffusivity difference: 0.006381 um^2/s
Marker shift toward Cu-rich side, formula: 0.3741 um
Marker shift, finite volumes: 0.3740 um
Largest profile deviation / step: 0.182 %
Monte Carlo S minus model S, example: 0.0132
D change across couple: 20 % (rough 100-fold over full range)
Short-range order parameter: 0.042
Boundary/lattice transport: 0.15 (1 mm grains), 150 (1 um grains)
  for width 0.5 nm and diffusivity ratio 1e+05
Relative vacancy excess: 1.5e-04 at 1e+07 dislocations/cm^2
Volume change across couple: 0.34 %
```
